# Interaction strength and double occupancy from a Brinkman-Rice mass enhancement: verification in Python

```python
"""Brinkman-Rice metal at half filling (Gutzwiller approximation, T = 0).
Result under test: Uc = 8|e0|, m*/m = 1/(1-(U/Uc)^2), d = (1-U/Uc)/4,
so m*/m = 5 gives U/Uc = 2/sqrt(5) and d = (1-2/sqrt(5))/4.
e0: uncorrelated band energy per site, both spins (eV); U: repulsion (eV);
d: double occupancy per site; q: hopping reduction factor; D: half-width (eV).
"""
from itertools import combinations
from math import comb
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh

# ---------- inputs and derived formulas ----------
D = 1.0
mass_ratio = 5.0
temperature = 300.0
kB = constants.k / constants.e


def dos(energy):
    """Semicircular density of states per spin."""
    return 2 / (np.pi * D**2) * np.sqrt(max(D**2 - energy**2, 0.0))


e0 = 2 * quad(lambda e: e * dos(e), -D, 0)[0]
second_moment = quad(lambda e: e**2 * dos(e), -D, D)[0]
assert abs(e0 + 4 * D / (3 * np.pi)) < 1e-7
assert abs(second_moment - D**2 / 4) < 1e-7


def ratio_from_mass(mass):
    return np.sqrt(1 - 1 / mass)


def double_from_ratio(ratio):
    return (1 - ratio) / 4


Uc = 8 * abs(e0)
ratio = ratio_from_mass(mass_ratio)
U = ratio * Uc
d = double_from_ratio(ratio)
q = 1 / mass_ratio
E_metal = -abs(e0) * (1 - ratio)**2

# ---------- hopping factor from many-body matrices of two sites ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


# mode order: site 0 up, site 1 up, site 0 down, site 1 down
c = [annihilator(k) for k in range(4)]
number = [op.T @ op for op in c]
one = np.eye(16)


def uncorrelated_state(tau):
    """Half-filled two-site Gaussian state with bond amplitude tau."""
    rho = one
    for a, b in ((0, 1), (2, 3)):
        for sign in (1, -1):
            mode = (c[a] + sign * c[b]) / np.sqrt(2)
            occ = mode.T @ mode
            p = 0.5 + sign * tau
            rho = rho @ (p * occ + (1 - p) * (one - occ))
    return rho


def projected_pair(double, tau, rho):
    """Return hopping factor, double occupancy and norm after projection."""
    projector = one
    for site in (0, 1):
        up, down = number[site], number[site + 2]
        even = up @ down + (one - up) @ (one - down)
        local = (2 * np.sqrt(double) * even
                 + 2 * np.sqrt(0.5 - double) * (one - even))
        projector = projector @ local
    norm = np.trace(rho @ projector @ projector)
    hop = np.trace(rho @ projector @ c[0].T @ c[1] @ projector)
    pair = np.trace(rho @ projector @ number[0] @ number[2] @ projector)
    return hop / norm / tau, pair / norm, norm


small_tau = 0.01
rho_small = uncorrelated_state(small_tau)
for trial in (0.02, 0.1, 0.2):
    hop, pair, _ = projected_pair(trial, small_tau, rho_small)
    assert abs(hop - 8 * trial * (1 - 2 * trial)) < 1e-6
    assert abs(pair - trial) < 1e-6
    big_norm = projected_pair(trial, 0.2, uncorrelated_state(0.2))[2]
    assert abs(big_norm - 1 - (4 * (4 * trial - 1))**2 * 0.2**4) < 1e-10


# ---------- numerical minimum and quasiparticle mass ----------
def minimized(band_energy, repulsion):
    def energy(x):
        return (band_energy * projected_pair(x, small_tau, rho_small)[0]
                + repulsion * x)
    best = minimize_scalar(energy, bounds=(1e-8, 0.25), method="bounded",
                           options={"xatol": 1e-10})
    return best.x, best.fun


d_numeric, E_numeric = minimized(e0, U)
assert abs(d_numeric - d) < 1e-5
assert abs(E_numeric - E_metal) < 1e-6
assert minimized(e0, 1.02 * Uc)[0] < 1e-5
assert minimized(e0, 0.98 * Uc)[0] > 1e-3
step = 1e-3
q_numeric = (minimized(e0 + step, U)[1]
             - minimized(e0 - step, U)[1]) / (2 * step)
assert abs(1 / q_numeric - mass_ratio) < 5e-3


# ---------- orbital degeneracy, as an eigenvalue problem ----------
def repulsion_for_factor(orbitals, factor):
    """U that gives hopping factor `factor` for equivalent orbitals."""
    n = 2 * orbitals
    transfer = np.zeros((n + 1, n + 1))
    for m in range(n):
        transfer[m, m + 1] = transfer[m + 1, m] = (
            comb(n - 1, m) / np.sqrt(comb(n, m) * comb(n, m + 1)))
    charge = np.diag((np.arange(n + 1) - orbitals)**2 / 2.0)
    root = np.sqrt(factor)

    def mismatch(repulsion):
        matrix = (-2 * orbitals * abs(e0) * root * transfer
                  + repulsion * charge)
        vector = np.linalg.eigh(matrix)[1][:, 0]
        return vector @ transfer @ vector - root
    return brentq(mismatch, 0.0, 30 * abs(e0), xtol=1e-12)


assert abs(repulsion_for_factor(1, q) - U) < 1e-7
assert abs(repulsion_for_factor(1, 1e-6) / Uc - 1) < 1e-4
Uc_two = 12 * abs(e0)
assert abs(repulsion_for_factor(2, 1e-6) / Uc_two - 1) < 1e-4
U_two = repulsion_for_factor(2, q)


# ---------- lattice clusters ----------
def hopping_matrix(sites, electrons, edges):
    states = [sum(1 << s for s in chosen)
              for chosen in combinations(range(sites), electrons)]
    index = {state: k for k, state in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for state in states:
        for a, b in edges:
            for start, end in ((a, b), (b, a)):
                if state >> start & 1 and not state >> end & 1:
                    lo, hi = min(a, b), max(a, b)
                    between = sum(state >> s & 1 for s in range(lo + 1, hi))
                    new = state ^ (1 << start) ^ (1 << end)
                    matrix[index[new], index[state]] -= (-1)**between
    doubles = np.array([[bin(x & y).count("1") for y in states]
                        for x in states], dtype=float)
    return matrix, doubles


# virtual hopping: average over the four low spin states of a dimer
dimer_hop, dimer_double = hopping_matrix(2, 1, [(0, 1)])
t_small, U_unit = 0.01, 1.0
dimer = (t_small * (np.kron(dimer_hop, np.eye(2))
                    + np.kron(np.eye(2), dimer_hop))
         + U_unit * np.diag(dimer_double.ravel()))
levels, vectors = np.linalg.eigh(dimer)
# the two fully polarized triplet states have zero energy and no doubles
bond_energy = levels[:2].sum() / 4
bond_double = (dimer_double.ravel() @ vectors[:, :2]**2).sum() / 4
assert abs(bond_energy / (-t_small**2 / U_unit) - 1) < 0.01
assert abs(bond_double / (t_small**2 / U_unit**2) - 1) < 0.01
d_virtual = second_moment / (2 * U**2)
E_virtual = -second_moment / (2 * U)

# cube of eight sites, energies in units of the hopping t
cube_edges = [(a, a ^ (1 << k)) for a in range(8) for k in range(3)
              if a < a ^ (1 << k)]
K, doubles = hopping_matrix(8, 4, cube_edges)
K_levels, K_vectors = np.linalg.eigh(K)
assert abs(K_levels[0] + 6) < 1e-10 and K_levels[1] - K_levels[0] > 0.1
cube_e0 = 2 * K_levels[0] / 8
cube_U = ratio * 8 * abs(cube_e0)
slater = np.outer(K_vectors[:, 0], K_vectors[:, 0])
assert abs(np.sum(doubles * slater**2) / 8 - 0.25) < 1e-10


def gutzwiller_cube(g):
    psi = g**doubles * slater
    psi = psi / np.linalg.norm(psi)
    kinetic = np.sum(psi * (K @ psi + psi @ K)) / 8
    pair = np.sum(doubles * psi**2) / 8
    return kinetic + cube_U * pair, pair


best_g = minimize_scalar(lambda g: gutzwiller_cube(g)[0],
                         bounds=(0.001, 1.0), method="bounded").x
E_wave, d_wave = gutzwiller_cube(best_g)
K_sparse = csr_matrix(K)
unit = identity(K.shape[0], format="csr")
H = (kron(K_sparse, unit) + kron(unit, K_sparse)
     + diags(cube_U * doubles.ravel())).tocsr()
start = np.random.default_rng(1).normal(size=H.shape[0])
value, state = eigsh(H, k=1, which="SA", v0=start)
E_exact = value[0] / 8
d_exact = doubles.ravel() @ state[:, 0]**2 / 8
assert E_exact <= E_wave + 1e-9
E_cube_approx = -abs(cube_e0) * (1 - ratio)**2


# ---------- temperature ----------
def thermal_term(T):
    """Quasiparticle free energy minus its T = 0 value, q held fixed."""
    kT = kB * T
    return -4 * kT * quad(
        lambda e: dos(e) * np.log1p(np.exp(-q * e / kT)), 0, D,
        points=[min(5 * kT / q, 0.9 * D)], limit=200)[0]


sommerfeld = -np.pi**2 / 3 * (kB * 50)**2 * dos(0) / q
assert abs(thermal_term(50) / sommerfeld - 1) < 0.01


def free_energy_gap(T):
    """Metal minus free-spin insulator."""
    return E_metal + thermal_term(T) + kB * T * np.log(2)


T_cross = brentq(free_energy_gap, 20, 200)
assert free_energy_gap(20) < 0 < free_energy_gap(200)

# ---------- second root of the occupancy equation ----------
roots = np.sort(np.roots([-16, 8, -q]).real)
assert abs(roots[0] - d) < 1e-10

print(f"input mass ratio m*/m            {mass_ratio:.1f}")
print(f"input half-width D               {D:.3f} eV")
print(f"hopping factor q                 {q:.4f}")
print(f"(U/Uc)^2                         {ratio**2:.4f}")
print(f"U/Uc                             {ratio:.5f}")
print(f"double occupancy d               {d:.5f}")
print(f"d from numerical minimum         {d_numeric:.5f}")
print(f"d relative to uncorrelated 1/4   {100 * d / 0.25:.2f} %")
print(f"singly occupied fraction 1-2d    {1 - 2 * d:.5f}")
print(f"discarded root for d             {roots[1]:.5f}")
print(f"mass ratio, finite difference    {1 / q_numeric:.4f}")
for mass in (4.0, 6.0):
    r = ratio_from_mass(mass)
    print(f"m*/m = {mass:.0f}: U/Uc                   {r:.4f}")
    print(f"m*/m = {mass:.0f}: d                      "
          f"{double_from_ratio(r):.4f}")
print(f"band energy e0 per site          {e0:.4f} eV")
print(f"critical repulsion Uc            {Uc:.4f} eV")
print(f"repulsion U                      {U:.4f} eV")
print(f"distance Uc-U                    {Uc - U:.4f} eV")
print(f"narrowed half-width qD           {q * D:.4f} eV")
print(f"kinetic energy q e0              {1000 * q * e0:.2f} meV")
print(f"repulsion energy U d             {1000 * U * d:.2f} meV")
print(f"total energy of metal            {1000 * E_metal:.2f} meV")
print(f"virtual d in insulator           {d_virtual:.5f}")
print(f"virtual energy in insulator      {1000 * E_virtual:.1f} meV")
print(f"temperature of use               {temperature:.0f} K")
print(f"kT                               {1000 * kB * temperature:.2f} meV")
print(f"free-spin term -kT ln2           "
      f"{-1000 * kB * temperature * np.log(2):.2f} meV")
print(f"quasiparticle thermal term       "
      f"{1000 * thermal_term(temperature):.2f} meV")
print(f"metal energy + thermal term      "
      f"{1000 * (E_metal + thermal_term(temperature)):.2f} meV")
print(f"crossing temperature, estimate   {T_cross:.0f} K")
print(f"two orbitals: Uc                 {Uc_two:.4f} eV")
print(f"two orbitals: U for same mass    {U_two:.4f} eV")
print(f"two orbitals: U/Uc               {U_two / Uc_two:.4f}")
print(f"cube: e0                         {cube_e0:.4f} t")
print(f"cube: U                          {cube_U:.4f} t")
print(f"cube: d, approximation           {d:.4f}")
print(f"cube: d, Gutzwiller wave fn      {d_wave:.4f}")
print(f"cube: d, exact diagonalization   {d_exact:.4f}")
print(f"cube: E/site, approximation      {E_cube_approx:.4f} t")
print(f"cube: E/site, Gutzwiller wave fn {E_wave:.4f} t")
print(f"cube: E/site, exact              {E_exact:.4f} t")
print("verified")
```

It prints:

```
input mass ratio m*/m            5.0
input half-width D               1.000 eV
hopping factor q                 0.2000
(U/Uc)^2                         0.8000
U/Uc                             0.89443
double occupancy d               0.02639
d from numerical minimum         0.02639
d relative to uncorrelated 1/4   10.56 %
singly occupied fraction 1-2d    0.94721
discarded root for d             0.47361
mass ratio, finite difference    5.0001
m*/m = 4: U/Uc                   0.8660
m*/m = 4: d                      0.0335
m*/m = 6: U/Uc                   0.9129
m*/m = 6: d                      0.0218
band energy e0 per site          -0.4244 eV
critical repulsion Uc            3.3953 eV
repulsion U                      3.0369 eV
distance Uc-U                    0.3585 eV
narrowed half-width qD           0.2000 eV
kinetic energy q e0              -84.88 meV
repulsion energy U d             80.15 meV
total energy of metal            -4.73 meV
virtual d in insulator           0.01355
virtual energy in insulator      -41.2 meV
temperature of use               300 K
kT                               25.85 meV
free-spin term -kT ln2           -17.92 meV
quasiparticle thermal term       -6.85 meV
metal energy + thermal term      -11.58 meV
crossing temperature, estimate   90 K
two orbitals: Uc                 5.0930 eV
two orbitals: U for same mass    4.4322 eV
two orbitals: U/Uc               0.8703
cube: e0                         -1.5000 t
cube: U                          10.7331 t
cube: d, approximation           0.0264
cube: d, Gutzwiller wave fn      0.0279
cube: d, exact diagonalization   0.0276
cube: E/site, approximation      -0.0167 t
cube: E/site, Gutzwiller wave fn -0.2268 t
cube: E/site, exact              -0.3367 t
verified
```
